# Total Current as a Density-Functional Variable with Self-Consistent Magnetic Fields: test program

```python
"""
Maxwell-Schroedinger density functional theory: result under test.
Energy  E(v, A_ext) = min over psi and A of
        <psi|H(v,A)|psi> + integral |curl(A - A_ext)|^2 / (2 mu).
Claim: density and TOTAL current (external + induced) of a minimizer fix
the scalar potential v (up to a constant) and the external current.
Atomic units, electron charge -1, kinetic momentum p + A.
Ring model: radius 1 bohr, two same-spin electrons, flux Phi = 2 pi A,
inductance L, Phi = Phi_ext + L*I_ind, I_ext = Phi_ext/L, I_tot = Phi/L.
Ebar = E - Phi_ext^2/(2L) is the energy that is linear in the sources
before minimization.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

# ---------- vacuum permeability in atomic units ----------
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
current_unit = const.physical_constants["atomic unit of current"][0]
mu_au = const.mu_0 * const.e**2 * hartree * bohr / const.hbar**2
assert abs(mu_au / (4 * np.pi * const.alpha**2) - 1) < 1e-7

# ---------- three-dimensional field identities ----------
x, y, z = sp.symbols("x y z", real=True)
r2 = x**2 + y**2 + z**2


def curl(f):
    return [sp.diff(f[2], y) - sp.diff(f[1], z),
            sp.diff(f[0], z) - sp.diff(f[2], x),
            sp.diff(f[1], x) - sp.diff(f[0], y)]


def evaluate(field, px, py, pz):
    parts = [sp.lambdify((x, y, z), f, "numpy")(px, py, pz) for f in field]
    return np.array([np.broadcast_to(p, px.shape) for p in parts])


mu_test = 0.5
g1, g2 = sp.exp(-r2 / 2), sp.exp(-sp.Rational(4, 5) * r2)
A_ext_s = [-y * g1, x * g1, sp.Integer(0)]
A_ind_s = [-y * g2, (x - z / 2) * g2, y * g2 / 2]
line = np.linspace(-7, 7, 41)
X, Y, Z = np.meshgrid(line, line, line, indexing="ij")
cell = (line[1] - line[0])**3


def dot_integral(f, g):
    return float(np.sum(f * g) * cell)


A_ext, A_ind = (evaluate(f, X, Y, Z) for f in (A_ext_s, A_ind_s))
B_ext, B_ind = (evaluate(curl(f), X, Y, Z) for f in (A_ext_s, A_ind_s))
J_ext_s = [c / mu_test for c in curl(curl(A_ext_s))]
J_ind_s = [c / mu_test for c in curl(curl(A_ind_s))]
J_ext, J_ind = (evaluate(f, X, Y, Z) for f in (J_ext_s, J_ind_s))
A_tot, B_tot, J_tot = A_ext + A_ind, B_ext + B_ind, J_ext + J_ind
energy_direct = dot_integral(B_ind, B_ind) / (2 * mu_test)
source_work = dot_integral(J_ext, A_tot)
energy_expanded = (dot_integral(B_tot, B_tot) / (2 * mu_test) - source_work
                   + dot_integral(B_ext, B_ext) / (2 * mu_test))
reciprocal_work = dot_integral(J_tot, A_ext)
assert abs(energy_direct - energy_expanded) < 1e-9
assert abs(source_work - reciprocal_work) < 1e-9

# Biot-Savart integral in spherical coordinates centred on the field point
point = np.array([0.7, 0.3, -0.2])
gs, ws = np.polynomial.legendre.leggauss(60)
s, ws = 5 * (gs + 1), 5 * ws
ct, wt = np.polynomial.legendre.leggauss(32)
ph = 2 * np.pi * np.arange(40) / 40
S, C, P = np.meshgrid(s, ct, ph, indexing="ij")
weight = ws[:, None, None] * wt[None, :, None] * 2 * np.pi / 40
sin_t = np.sqrt(1 - C**2)
J_near = evaluate(J_ext_s, point[0] + S * sin_t * np.cos(P),
                  point[1] + S * sin_t * np.sin(P), point[2] + S * C)
A_biot = mu_test / (4 * np.pi) * np.sum(J_near * S * weight, axis=(1, 2, 3))
A_point = evaluate(A_ext_s, *[np.array([q]) for q in point])[:, 0]
assert np.max(np.abs(A_biot - A_point)) < 1e-7

# derivative of the kinetic energy with respect to A is minus the current
psi_s = (x + sp.I * y + sp.Rational(2, 5)) * sp.exp(-r2 / 2)
psi = evaluate([psi_s], X, Y, Z)[0]
grad = evaluate([sp.diff(psi_s, q) for q in (x, y, z)], X, Y, Z)


def kinetic(A):
    return 0.5 * float(np.sum(np.abs(-1j * grad + A * psi)**2) * cell)


slope_3d = (kinetic(A_ext + 0.01 * A_ind)
            - kinetic(A_ext - 0.01 * A_ind)) / 0.02
J_el = -(np.imag(np.conj(psi) * grad) + np.abs(psi)**2 * A_ext)
assert abs(slope_3d) > 0.1
assert abs(slope_3d + dot_integral(J_el, A_ind)) < 1e-8

# ---------- two interacting electrons on a ring ----------
npts = 15
theta = 2 * np.pi * np.arange(npts) / npts
waves = np.arange(-(npts // 2), npts // 2 + 1)
U = np.exp(1j * np.outer(theta, waves)) / np.sqrt(npts)
pairs = [(i, j) for i in range(npts) for j in range(i + 1, npts)]
proj = np.zeros((npts**2, len(pairs)))
occ = np.zeros((len(pairs), npts))
for m, (i, j) in enumerate(pairs):
    proj[i * npts + j, m] = 1 / np.sqrt(2)
    proj[j * npts + i, m] = -1 / np.sqrt(2)
    occ[m, [i, j]] = 1


def two_body(h):
    one = np.eye(npts)
    return proj.T @ (np.kron(h, one) + np.kron(one, h)) @ proj


momentum = two_body((U * waves) @ U.conj().T)
w_strength = 0.5
repulsion = np.array([w_strength * np.cos(theta[i] - theta[j])
                      for i, j in pairs])
H_free = two_body((U * (0.5 * waves**2)) @ U.conj().T) + np.diag(repulsion)
ident = np.eye(len(pairs))


def hamiltonian(v, flux):
    a = flux / (2 * np.pi)
    return H_free + np.diag(occ @ v) + a * momentum + a**2 * ident


def energy(v, flux):
    return np.linalg.eigvalsh(hamiltonian(v, flux))[0]


def current(c, flux):
    p = np.real(np.vdot(c, momentum @ c))
    return -(p + 2 * flux / (2 * np.pi)) / (2 * np.pi)


def state(v, flux):
    e, C = np.linalg.eigh(hamiltonian(v, flux))
    c = C[:, 0]
    return e[0], occ.T @ np.abs(c)**2, current(c, flux)


def minimize_flux(v, flux_ext, L):
    """Joint minimum found from energies only; returns E and total flux."""
    def total(f):
        return energy(v, f) + (f - flux_ext)**2 / (2 * L)
    scan = flux_ext + np.linspace(-L / 5, L / 5, 81)
    k = int(np.argmin([total(f) for f in scan]))
    assert 0 < k < len(scan) - 1
    res = minimize_scalar(total, bounds=(scan[k - 1], scan[k + 1]),
                          method="bounded", options={"xatol": 1e-10 * L})
    return res.fun, res.x


L = 40.0
v1 = 0.2 * np.cos(theta) + 0.1 * np.sin(2 * theta)
flux_ext1 = 1.0
E1, flux1 = minimize_flux(v1, flux_ext1, L)
e1, n1, I_ind1 = state(v1, flux1)
I_ext1, I_tot1 = flux_ext1 / L, flux1 / L
ampere_error = abs(flux1 - flux_ext1 - L * I_ind1)
assert ampere_error < 1e-4      # minimum located from energies: sqrt(eps)
step = 1e-3
slope = (energy(v1, flux1 + step) - energy(v1, flux1 - step)) / (2 * step)
assert abs(slope + I_ind1) < 1e-6
outer_slope = (minimize_flux(v1, flux_ext1 + 0.01, L)[0]
               - minimize_flux(v1, flux_ext1 - 0.01, L)[0]) / 0.02
assert abs(outer_slope + I_ind1) < 1e-5


# ---------- recover the potentials from density and total current ----------
def invert_density(target, flux):
    """Maximize the concave function e(v) - v.target by Newton steps."""
    v = np.zeros(npts)
    for _ in range(100):
        e, C = np.linalg.eigh(hamiltonian(v, flux))
        rest = target - occ.T @ np.abs(C[:, 0])**2
        if np.max(np.abs(rest)) < 1e-11:
            return v, e[0] - v @ target
        D = occ.T @ (np.conj(C[:, :1]) * C[:, 1:])
        chi = 2 * np.real((D / (e[0] - e[1:])) @ D.conj().T)
        move = np.linalg.pinv(chi, rcond=1e-9) @ rest
        start, t = e[0] - v @ target, 1.0
        while (energy(v + t * move, flux) - (v + t * move) @ target
               < start - 1e-13) and t > 1e-6:
            t /= 2
        v = v + t * move
    raise AssertionError("density inversion did not converge")


flux_from_current = L * I_tot1
v_rec, F_matter = invert_density(n1, flux_from_current)
v_rec = v_rec - v_rec.mean()
I_ext_rec = I_tot1 - state(v_rec, flux_from_current)[2]
v_error = np.max(np.abs(v_rec - v1))
assert v_error < 1e-6
assert abs(I_ext_rec - I_ext1) < 1e-5
F_universal = F_matter + flux1**2 / (2 * L)
Ebar1 = E1 - flux_ext1**2 / (2 * L)
assert abs(F_universal + v1 @ n1 - I_ext1 * flux1 - Ebar1) < 1e-8

# ---------- second system: monotonicity and joint concavity ----------
v2, flux_ext2 = 0.1 * np.sin(theta), 2.0
E2, flux2 = minimize_flux(v2, flux_ext2, L)
n2 = state(v2, flux2)[1]
mono = (v1 - v2) @ (n1 - n2) - (flux_ext1 - flux_ext2) / L * (flux1 - flux2)
assert mono < -1e-4


def ebar(v, flux_ext):
    return minimize_flux(v, flux_ext, L)[0] - flux_ext**2 / (2 * L)


joint_excess = (ebar((v1 + v2) / 2, (flux_ext1 + flux_ext2) / 2)
                - (Ebar1 + E2 - flux_ext2**2 / (2 * L)) / 2)
assert joint_excess > 1e-5


def midpoint_excess(f):
    return f(np.pi) - (f(np.pi - 0.5) + f(np.pi + 0.5)) / 2


with_field = midpoint_excess(lambda f: ebar(v1, f))
without_field = midpoint_excess(lambda f: energy(v1, f) - f**2 / (2 * L))
assert with_field > 1e-4 and without_field < -1e-3

# ---------- electron current alone does not fix the external field ----------
_, flux3 = minimize_flux(v1, flux_ext1 + 2 * np.pi, L)
_, n3, I_ind3 = state(v1, flux3)
assert np.max(np.abs(n3 - n1)) < 1e-5 and abs(I_ind3 - I_ind1) < 1e-5
assert abs(flux3 - flux1) > 1

# ---------- degenerate, current-carrying states of the uniform ring ----------
v0 = np.zeros(npts)
levels, C0 = np.linalg.eigh(hamiltonian(v0, 0.0))
assert levels[1] - levels[0] < 1e-10 and levels[2] - levels[0] > 0.1
pair = C0[:, :2]
K = np.linalg.eigvalsh(pair.conj().T @ momentum @ pair)
I_deg = -K / (2 * np.pi)
assert I_deg[0] * I_deg[1] < -0.01


def spontaneous(Lval):
    """Closed forms for flux and energy gain at zero external flux."""
    c = 2 * np.pi**2 / Lval
    return np.pi / (1 + c), 1 / (4 * (1 + c))


E0, flux0 = minimize_flux(v0, 0.0, L)
gain0 = levels[0] - E0
edge, gain_formula = spontaneous(L)
assert abs(abs(flux0) - edge) < 1e-4 and abs(gain0 - gain_formula) < 1e-8
for fe in (-0.5, -0.01, 0.01, 0.5):
    assert abs(minimize_flux(v0, fe, L)[1]) > edge - 1e-4
E_phys, flux_phys = minimize_flux(v0, 0.0, mu_au)
gain_phys = levels[0] - E_phys
assert abs(gain_phys / spontaneous(mu_au)[1] - 1) < 1e-5
assert abs(abs(flux_phys) / spontaneous(mu_au)[0] - 1) < 1e-2

# ---------- printed results ----------
dth = theta[1]
print("Units: atomic units (a.u.) unless stated")
print(f"vacuum permeability mu0 = {mu_au:.6e} a.u.")
print("3D field test, mu = %.1f a.u.:" % mu_test)
print(f"  induced field energy, direct   = {energy_direct:.6f} hartree")
print(f"  induced field energy, expanded = {energy_expanded:.6f} hartree")
print(f"  integral J_ext.A     = {source_work:.6f} hartree")
print(f"  integral J_tot.A_ext = {reciprocal_work:.6f} hartree")
print("Ring: radius 1 bohr, 2 same-spin electrons, grid points =", npts)
print(f"  repulsion {w_strength:.1f} cos(theta1-theta2) hartree")
print(f"  inductance L = {L:.1f} a.u.")
print("System 1: v = 0.2 cos(theta) + 0.1 sin(2 theta) hartree")
print(f"  external flux    = {flux_ext1:.4f} a.u.")
print(f"  total flux       = {flux1:.4f} a.u.")
print(f"  external current = {I_ext1:.5f} a.u.")
print(f"  induced current  = {I_ind1:.5f} a.u.")
print(f"  total current    = {I_tot1:.5f} a.u.")
print(f"  total current    = {I_tot1 * current_unit * 1e3:.4f} mA")
print(f"  electronic energy e(v,Phi) = {e1:.6f} hartree")
print(f"  induced field energy = {E1 - e1:.6f} hartree")
print(f"  model energy E       = {E1:.6f} hartree")
print(f"  Ebar                 = {Ebar1:.6f} hartree")
print(f"  universal functional F = {F_universal:.6f} hartree")
print(f"  density min, max = {n1.min()/dth:.4f}, {n1.max()/dth:.4f} per rad")
print("Recovered from density and total current only:")
print(f"  largest error of v = {v_error:.1e} hartree")
print(f"  external current   = {I_ext_rec:.5f} a.u.")
print("System 2: v = 0.1 sin(theta) hartree")
print(f"  external flux, total flux = {flux_ext2:.4f}, {flux2:.4f} a.u.")
print(f"  monotonicity sum, systems 1 and 2 = {mono:.6f} hartree")
print(f"  joint midpoint excess of Ebar     = {joint_excess:.6f} hartree")
print("Midpoint excess, system 1 v, external flux pi -+ 0.5 a.u.:")
print(f"  with induced field    = {with_field:.6f} hartree")
print(f"  without induced field = {without_field:.6f} hartree")
print("System 1 with external flux raised by 2 pi a.u.:")
print(f"  induced current = {I_ind3:.5f} a.u.")
print(f"  total current   = {flux3 / L:.5f} a.u.")
print(f"  largest density change = {np.max(np.abs(n3-n1))/dth:.1e} per rad")
print("Uniform ring (v = 0), zero external flux:")
print(f"  degenerate currents at zero flux = {I_deg[0]:.5f},"
      f" {I_deg[1]:.5f} a.u.")
print(f"  spontaneous flux, numerical magnitude = {abs(flux0):.4f} a.u.")
print(f"  spontaneous flux, closed form         = {edge:.4f} a.u.")
print(f"  energy gain, numerical   = {gain0:.6f} hartree")
print(f"  energy gain, closed form = {gain_formula:.6f} hartree")
print("Same ring with L = mu0 * 1 bohr:")
print(f"  spontaneous flux magnitude, good to about one percent = {abs(flux_phys):.2e} a.u.")
print(f"  energy gain = {gain_phys:.3e} hartree")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Units: atomic units (a.u.) unless stated
vacuum permeability mu0 = 6.691763e-04 a.u.
3D field test, mu = 0.5 a.u.:
  induced field energy, direct   = 8.597949 hartree
  induced field energy, expanded = 8.597949 hartree
  integral J_ext.A     = 45.624969 hartree
  integral J_tot.A_ext = 45.624969 hartree
Ring: radius 1 bohr, 2 same-spin electrons, grid points = 15
  repulsion 0.5 cos(theta1-theta2) hartree
  inductance L = 40.0 a.u.
System 1: v = 0.2 cos(theta) + 0.1 sin(2 theta) hartree
  external flux    = 1.0000 a.u.
  total flux       = 2.4146 a.u.
  external current = 0.02500 a.u.
  induced current  = 0.03537 a.u.
  total current    = 0.06037 a.u.
  total current    = 0.3998 mA
  electronic energy e(v,Phi) = -0.035602 hartree
  induced field energy = 0.025015 hartree
  model energy E       = -0.010587 hartree
  Ebar                 = -0.023087 hartree
  universal functional F = 0.079813 hartree
  density min, max = 0.2379, 0.4046 per rad
Recovered from density and total current only:
  largest error of v = 1.3e-14 hartree
  external current   = 0.02500 a.u.
System 2: v = 0.1 sin(theta) hartree
  external flux, total flux = 2.0000, 2.7639 a.u.
  monotonicity sum, systems 1 and 2 = -0.056307 hartree
  joint midpoint excess of Ebar     = 0.007040 hartree
Midpoint excess, system 1 v, external flux pi -+ 0.5 a.u.:
  with induced field    = 0.001058 hartree
  without induced field = -0.002972 hartree
System 1 with external flux raised by 2 pi a.u.:
  induced current = 0.03537 a.u.
  total current   = 0.21745 a.u.
  largest density change = 3.5e-08 per rad
Uniform ring (v = 0), zero external flux:
  degenerate currents at zero flux = 0.15915, -0.15915 a.u.
  spontaneous flux, numerical magnitude = 2.1035 a.u.
  spontaneous flux, closed form         = 2.1035 a.u.
  energy gain, numerical   = 0.167394 hartree
  energy gain, closed form = 0.167394 hartree
Same ring with L = mu0 * 1 bohr:
  spontaneous flux magnitude, good to about one percent = 1.07e-04 a.u.
  energy gain = 8.475e-06 hartree
ALL CHECKS PASSED
```
